# Ion Transit Across Coaxial and Planar Gaps at Constant Mobility: a numerical check

```python
"""
Result under test: an ion of constant mobility needs R = (3/2) ln 2 = 1.0397
times as long to cross a coaxial gap with outer radius = 2 * inner radius as
to cross a planar gap of the same width and voltage.
General radii a < b: R = L (b + a) / (2 (b - a)), with L = ln(b/a).
Symbols: a, b radii (nm); gap = b - a (nm); volt = voltage (V);
mob = mobility (nm^2/(V s)); kT = thermal energy (eV); fields in V/nm.
The ion carries one elementary charge, so volts and eV agree in number.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.linalg import solve_banded
from scipy.optimize import brentq

# Round model inputs, in the rough regime of copper ions in silicon dioxide
a, b, volt = 50.0, 100.0, 5.0
mob_cm2 = 1e-14            # cm^2/(V s)
temperature = 473.0        # K
hop = 0.3                  # nm, hop length
barrier = 1.0              # eV, activation energy
eps_r = 3.9                # relative permittivity
breakdown = 10.0           # MV/cm, rough
mob = mob_cm2 * 1e14       # nm^2/(V s)
k_ev = const.k / const.e
kT = k_ev * temperature
gap, L = b - a, np.log(b / a)


def ratio_formula(q):
    return np.log(q) * (q + 1) / (2 * (q - 1))


def laplace_field(inner, outer, power, n=2000):
    """Field from Laplace's equation; electrode area grows as r**power."""
    h = (outer - inner) / n
    faces = inner + h * (np.arange(n) + 0.5)
    w = (faces / inner) ** power
    bands = np.zeros((3, n - 1))
    bands[0, 1:] = -w[1:-1]
    bands[1] = w[:-1] + w[1:]
    bands[2, :-1] = -w[1:-1]
    rhs = np.zeros(n - 1)
    rhs[0] = w[0] * volt
    phi = np.concatenate(([volt], solve_banded((1, 1), bands, rhs), [0.0]))
    return faces, -np.diff(phi) / h, h


def numeric_transit(inner, outer, power):
    _, field, h = laplace_field(inner, outer, power)
    return np.sum(h / (mob * field))


# Field and transit times from the numerical potential
faces, field, _ = laplace_field(a, b, 1)
assert np.allclose(field, volt / (faces * L), rtol=1e-6)
t_plane = gap**2 / (mob * volt)
t_coax = L * (b**2 - a**2) / (2 * mob * volt)
R = ratio_formula(b / a)
assert abs(numeric_transit(a, b, 0) / t_plane - 1) < 1e-6
assert abs(numeric_transit(a, b, 1) / t_coax - 1) < 1e-6
ratios = {}
for q in (1.1, 2.0, 5.0):
    ratios[q] = numeric_transit(a, q * a, 1) / numeric_transit(a, q * a, 0)
    assert abs(ratios[q] - ratio_formula(q)) < 1e-5
assert abs(ratios[2.0] - 1.5 * np.log(2)) < 1e-5
R_sphere = numeric_transit(a, b, 2) / numeric_transit(a, b, 0)
assert abs(R_sphere - 7 / 6) < 1e-5
small_curvature = 1 + L**2 / 12
# the next series term is L^4/720, about 3e-4 here
assert abs(small_curvature - ratios[2.0]) < 5e-4
mean_product = np.mean(field) * np.mean(1 / field)
assert abs(mean_product - R) < 1e-5


# Trajectories in both directions
def travel(start, stop):
    sign = np.sign(stop - start)

    def reached(t, r):
        return r[0] - stop

    def middle(t, r):
        return r[0] - (a + b) / 2

    reached.terminal = True
    path = solve_ivp(lambda t, r: sign * mob * volt / (r * L),
                     (0, 1.05 * t_coax), [start], events=(reached, middle),
                     rtol=1e-10, atol=1e-10)
    return path.t_events[0][0], path.t_events[1][0]


t_out, t_mid = travel(a, b)
t_in, _ = travel(b, a)
assert abs(t_out / t_coax - 1) < 1e-6 and abs(t_in / t_coax - 1) < 1e-6
r_mid = (a + b) / 2
assert abs(t_mid - L * (r_mid**2 - a**2) / (2 * mob * volt)) < 1e-4 * t_mid
inner_half, outer_half = t_mid, t_out - t_mid
assert outer_half - t_plane / 2 > t_plane / 2 - inner_half > 0

# Field-dependent hopping velocity
E_mean, E_in, E_out = volt / gap, volt / (a * L), volt / (b * L)
E_hop = 2 * kT / hop


def hop_speed(E):
    return mob * E_hop * np.sinh(E / E_hop)


hop_plane = gap / hop_speed(E_mean)
hop_coax = quad(lambda r: 1 / hop_speed(volt / (r * L)), a, b)[0]
R_hop = hop_coax / hop_plane
x_hop = E_mean / E_hop
assert abs((R_hop - 1) - (R - 1) / (1 - x_hop**2 / 6)) < 2e-4
assert hop_plane < t_plane and hop_coax < t_coax


# Diffusion: mean and spread of first arrival, reflecting start
def arrival(log_weight, n=4000):
    """log_weight(x): log of area times Boltzmann factor at distance x."""
    h = gap / n
    x = h * np.arange(n)
    cell = np.full(n, h)
    cell[0] = h / 2
    w, w_face = np.exp(log_weight(x)), np.exp(log_weight(x + h / 2))

    def solve(source):
        step = h * np.cumsum(w * cell * source) / (mob * kT * w_face)
        return np.cumsum(step[::-1])[::-1]

    first = solve(np.ones(n))
    second = solve(2 * first)
    return first[0], np.sqrt(second[0] - first[0]**2)


beta = volt / (kT * L)
theta = kT / volt
d_plane, s_plane = arrival(lambda x: x / (gap * theta))
d_out, s_out = arrival(lambda x: (1 + beta) * np.log((a + x) / a))
d_in, s_in = arrival(lambda x: (1 - beta) * np.log((b - x) / b))
tail = 1 - (a / b)**beta
exact_plane = t_plane * (1 - theta * (1 - np.exp(-1 / theta)))
exact_out = ((b**2 - a**2) / 2 - a**2 * tail / beta) / (mob * kT * (beta + 2))
exact_in = ((b**2 - a**2) / 2 - b**2 * tail / beta) / (mob * kT * (beta - 2))
for grid, closed in ((d_plane, exact_plane), (d_out, exact_out),
                     (d_in, exact_in)):
    assert abs(grid / closed - 1) < 2e-4
spread_estimate = np.sqrt(2 * theta)
# the estimate leaves out terms of relative order theta, about 1 percent
assert abs(s_plane / t_plane / spread_estimate - 1) < 0.03
assert s_plane / t_plane > R - 1


# Errors that would imitate the geometric effect
def relative_mobility(T):
    return np.exp(-barrier / k_ev * (1 / T - 1 / temperature)) * temperature / T


dT = brentq(lambda d: relative_mobility(temperature - d) * R - 1, 0, 20)
gap_error = np.sqrt(R) - 1
assert abs(numeric_transit(a, a + gap * (1 + gap_error), 0) / t_coax - 1) < 1e-5

# Space charge, image force and breakdown
dose = 0.01 * const.epsilon_0 * eps_r * E_mean * 1e9 / const.e * 1e-4
coulomb = const.e / (4 * np.pi * const.epsilon_0) * 1e9   # V nm
x_image = np.sqrt(coulomb / (4 * eps_r * E_in))

print(f"inner radius: {a:.0f} nm")
print(f"outer radius: {b:.0f} nm")
print(f"gap width: {gap:.0f} nm")
print(f"voltage: {volt:.1f} V")
print(f"mobility (rough): {mob_cm2:.1e} cm2/Vs")
print(f"temperature: {temperature:.0f} K")
print(f"thermal energy kT: {kT:.4f} eV")
print(f"ln(b/a): {L:.4f}")
print(f"planar field = mean coaxial field: {10 * E_mean:.3f} MV/cm")
print(f"coaxial field at inner electrode: {10 * E_in:.3f} MV/cm")
print(f"coaxial field at outer electrode: {10 * E_out:.3f} MV/cm")
print(f"planar transit time: {t_plane:.1f} s")
print(f"coaxial transit time: {t_coax:.1f} s")
print(f"difference: {t_coax - t_plane:.1f} s")
print(f"ratio R, formula: {R:.5f}")
print(f"ratio R, from numerical potential: {ratios[2.0]:.5f}")
print(f"integrated trajectory, outward: {t_out:.1f} s")
print(f"integrated trajectory, inward: {t_in:.1f} s")
print(f"time in inner half of coaxial gap: {inner_half:.1f} s")
print(f"time in outer half of coaxial gap: {outer_half:.1f} s")
print(f"time in each half of planar gap: {t_plane / 2:.1f} s")
print(f"mean field times mean inverse field: {mean_product:.5f}")
print(f"small-curvature estimate 1 + L^2/12: {small_curvature:.5f}")
print(f"ratio R for b/a = 1.1: {ratios[1.1]:.5f}")
print(f"ratio R for b/a = 5: {ratios[5.0]:.4f}")
print(f"ratio for spherical gap, b/a = 2: {R_sphere:.4f}")
print(f"hop length (rough): {hop:.1f} nm")
print(f"hopping field scale 2kT/(e s): {10 * E_hop:.2f} MV/cm")
print(f"planar time with sinh law: {hop_plane:.1f} s")
print(f"coaxial time with sinh law: {hop_coax:.1f} s")
print(f"ratio with sinh law: {R_hop:.4f}")
print(f"planar mean arrival with diffusion: {d_plane:.1f} s")
print(f"coaxial mean arrival, outward, diffusion: {d_out:.1f} s")
print(f"coaxial mean arrival, inward, diffusion: {d_in:.1f} s")
print(f"ratio with diffusion, outward: {d_out / d_plane:.4f}")
print(f"ratio with diffusion, inward: {d_in / d_plane:.4f}")
print(f"planar arrival spread (std. dev.): {s_plane:.1f} s")
print(f"planar relative spread: {100 * s_plane / t_plane:.1f} %")
print(f"estimate sqrt(2kT/eV): {100 * spread_estimate:.1f} %")
print(f"activation energy (rough): {barrier:.1f} eV")
print(f"cooling that imitates the effect: {dT:.2f} K")
print(f"gap error that imitates the effect: {100 * gap_error:.2f} %")
print(f"relative permittivity: {eps_r:.1f}")
print(f"ion dose for 1 % field step: {dose:.2e} per cm2")
print(f"image force exceeds applied within: {x_image:.2f} nm")
print(f"breakdown field (rough): {breakdown:.0f} MV/cm")
print(f"peak field / breakdown field: {1000 * E_in / breakdown:.0f} %")
print("done: every assertion held")
```

Output:

```
inner radius: 50 nm
outer radius: 100 nm
gap width: 50 nm
voltage: 5.0 V
mobility (rough): 1.0e-14 cm2/Vs
temperature: 473 K
thermal energy kT: 0.0408 eV
ln(b/a): 0.6931
planar field = mean coaxial field: 1.000 MV/cm
coaxial field at inner electrode: 1.443 MV/cm
coaxial field at outer electrode: 0.721 MV/cm
planar transit time: 500.0 s
coaxial transit time: 519.9 s
difference: 19.9 s
ratio R, formula: 1.03972
ratio R, from numerical potential: 1.03972
integrated trajectory, outward: 519.9 s
integrated trajectory, inward: 519.9 s
time in inner half of coaxial gap: 216.6 s
time in outer half of coaxial gap: 303.3 s
time in each half of planar gap: 250.0 s
mean field times mean inverse field: 1.03972
small-curvature estimate 1 + L^2/12: 1.04004
ratio R for b/a = 1.1: 1.00076
ratio R for b/a = 5: 1.2071
ratio for spherical gap, b/a = 2: 1.1667
hop length (rough): 0.3 nm
hopping field scale 2kT/(e s): 2.72 MV/cm
planar time with sinh law: 488.9 s
coaxial time with sinh law: 508.8 s
ratio with sinh law: 1.0407
planar mean arrival with diffusion: 495.9 s
coaxial mean arrival, outward, diffusion: 512.1 s
coaxial mean arrival, inward, diffusion: 517.9 s
ratio with diffusion, outward: 1.0326
ratio with diffusion, inward: 1.0443
planar arrival spread (std. dev.): 63.2 s
planar relative spread: 12.6 %
estimate sqrt(2kT/eV): 12.8 %
activation energy (rough): 1.0 eV
cooling that imitates the effect: 0.78 K
gap error that imitates the effect: 1.97 %
relative permittivity: 3.9
ion dose for 1 % field step: 2.16e+10 per cm2
image force exceeds applied within: 0.80 nm
breakdown field (rough): 10 MV/cm
peak field / breakdown field: 14 %
done: every assertion held
```
